# Reference Dependence of CCSD and (T): What the Spread Reveals: test program

```python
"""Reference dependence of CCSD and of the (T) correction.

Result under test: for a rotated reference U|Phi>, U = exp(L) exp(D) exp(K)
with K exciting, L de-exciting and D mixing orbitals within the occupied and
within the virtual space, the CCSD energy equals that of exp(-L) H exp(L) with
the old reference |Phi>.  About Hartree-Fock, with H = F + lam*V, the slope of
CCSD with rotation is of order lam^3, and (T) cancels that leading slope.
Four hydrogen atoms (36 determinants) test the algebra; triplet NH is the
worked example.  Energies are in hartree inside, in eV when printed.
"""
import functools
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from pyscf import ao2mo, cc, dft, fci, gto, scf

EV = physical_constants["Hartree energy in eV"][0]
NORB, NOCC = 4, 2
O, V = slice(0, NOCC), slice(NOCC, NORB)


# ---------- explicit determinant space: two alpha and two beta electrons ----
def replacement_matrices():
    """Matrices of a+_p a_q for each spin in the chosen sector."""
    sign, lower, one = np.diag([1., -1.]), np.array([[0., 1.], [0., 0.]]), np.eye(2)
    n = 2 * NORB
    ann = [functools.reduce(np.kron, [sign] * p + [lower] + [one] * (n - p - 1))
           for p in range(n)]
    number = [np.diag(a.T @ a) for a in ann]
    keep = np.where((sum(number[:NORB]) == NOCC) & (sum(number[NORB:]) == NOCC))[0]
    rep = np.zeros((2, NORB, NORB, keep.size, keep.size))
    for s, p, q in itertools.product(range(2), range(NORB), range(NORB)):
        rep[s, p, q] = (ann[s * NORB + p].T @ ann[s * NORB + q])[np.ix_(keep, keep)]
    return rep


REP = replacement_matrices()
RANK = np.rint(sum(np.diag(REP[s, a, a]) for s in range(2)
                   for a in range(NOCC, NORB))).astype(int)
PHI = (RANK == 0).astype(float)
TRIPLES = np.where(RANK == 3)[0]


def excitation_operators():
    singles = [REP[s, a, i] for s in range(2) for a in range(NOCC, NORB)
               for i in range(NOCC)]
    doubles, seen = [], set()
    for x, y in itertools.combinations(singles, 2):
        image = x @ y @ PHI
        target = int(np.argmax(abs(image)))
        if image.any() and target not in seen:
            seen.add(target)
            doubles.append(x @ y)
    return np.array(singles + doubles), len(singles)


EXC, NSINGLE = excitation_operators()
MANIFOLD = (EXC @ PHI).T


def one_body(m):
    return np.einsum("spq,spqxy->xy", m, REP)


def hamiltonian(h, g):
    """h_pq and (pq|rs) in a common spatial orbital basis."""
    e = REP.sum(axis=0)
    ge = np.einsum("pqrs,rsxy->pqxy", g, e)
    two = np.einsum("pqxz,pqzy->xy", e, ge, optimize=True)
    two -= np.einsum("pqqs,psxy->xy", g, e)
    return np.einsum("pq,pqxy->xy", h, e) + 0.5 * two


def exp_apply(t, vec):
    """exp(t) applied to vec; t is an excitation operator, so t^5 = 0."""
    total, term = vec.copy(), vec.copy()
    for k in range(1, 5):
        term = t @ term / k
        total = total + term
    return total


def ccsd_pieces(ham, amp):
    t = np.einsum("m,mxy->xy", amp, EXC)
    ket = exp_apply(t, PHI)
    hket = ham @ ket
    hbar_phi = exp_apply(-t, hket)
    response = exp_apply(-t, ham @ (EXC @ ket).T - (EXC @ hket).T)
    return t, hbar_phi, response


def ccsd(ham):
    """Newton solution of the projected CCSD equations; ham may be nonsymmetric."""
    amp = np.zeros(len(EXC))
    for _ in range(60):
        _, hbar_phi, response = ccsd_pieces(ham, amp)
        step = np.linalg.solve(MANIFOLD.T @ response, -MANIFOLD.T @ hbar_phi)
        amp = amp + step
        if np.linalg.norm(step) < 1e-10:
            return PHI @ ccsd_pieces(ham, amp)[1], amp
    raise RuntimeError("CCSD equations not solved")


def triples_determinant(ham, fock, amp):
    """(T) from its operator definition, without diagonalizing Fock blocks."""
    t1 = np.einsum("m,mxy->xy", amp[:NSINGLE], EXC[:NSINGLE])
    t2 = np.einsum("m,mxy->xy", amp[NSINGLE:], EXC[NSINGLE:])
    blocks = np.zeros_like(fock)
    blocks[:, O, O], blocks[:, V, V] = fock[:, O, O], fock[:, V, V]
    f0 = one_body(blocks)
    shifted = f0[np.ix_(TRIPLES, TRIPLES)] - (PHI @ f0 @ PHI) * np.eye(TRIPLES.size)
    source = ((ham @ t2 - t2 @ ham) @ PHI)[TRIPLES]
    t3 = -np.linalg.solve(shifted, source)
    return ((t1 + t2) @ PHI) @ ham[:, TRIPLES] @ t3


def rotated_problem(h, g, kappa):
    """Hamiltonian matrix and Fock matrices seen from the rotated reference."""
    big = expm(one_body(kappa))
    u = np.array([expm(k) for k in kappa])
    dens = np.array([x[:, O] @ x[:, O].T for x in u])
    coulomb = np.einsum("pqrs,rs->pq", g, dens.sum(axis=0))
    fock = np.array([x.T @ (h + coulomb - np.einsum("prqs,rs->pq", g, d)) @ x
                     for x, d in zip(u, dens)])
    return big.T @ hamiltonian(h, g) @ big, fock


def rotation(a, i, size=1.0):
    kappa = np.zeros((2, NORB, NORB))
    kappa[:, a, i], kappa[:, i, a] = size, -size
    return kappa


DIRECTIONS = [(a, i) for a in range(NOCC, NORB) for i in range(NOCC)]


def slopes(h, g, step=2e-3):
    """Central differences of CCSD and (T) for all spin-free rotations."""
    out = []
    for a, i in DIRECTIONS:
        values = []
        for s in (step, -step):
            ham, fock = rotated_problem(h, g, rotation(a, i, s))
            energy, amp = ccsd(ham)
            values.append([energy, triples_determinant(ham, fock, amp)])
        out.append((np.array(values[0]) - np.array(values[1])) / (2 * step))
    return np.array(out).T


# ---------- general molecular route: UCCSD and spin-orbital (T) -------------
def antisymmetrize(x):
    x = x - x.transpose(1, 0, 2, 3, 4, 5) - x.transpose(2, 1, 0, 3, 4, 5)
    return x - x.transpose(0, 1, 2, 4, 3, 5) - x.transpose(0, 1, 2, 5, 4, 3)


def triples_spin_orbital(mol, coeff, nocc, fock_ao, t1, t2):
    (ca, cb), (na, nb) = coeff, nocc
    va, vb = ca.shape[1] - na, cb.shape[1] - nb
    c = np.hstack([ca[:, :na], cb[:, :nb], ca[:, na:], cb[:, nb:]])
    spin = np.array([0] * na + [1] * nb + [0] * va + [1] * vb)
    same = (spin[:, None] == spin[None, :]).astype(float)
    chem = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), c, c, c, c,
                     optimize=True)
    chem = chem * same[:, :, None, None] * same[None, None]
    phys = chem.transpose(0, 2, 1, 3)
    anti = phys - phys.transpose(0, 1, 3, 2)
    f = sum((c.T @ fock_ao[s] @ c) * np.outer(spin == s, spin == s) for s in range(2))
    no = na + nb
    o, v = slice(0, no), slice(no, None)
    s1 = np.zeros((no, va + vb))
    s1[:na, :va], s1[na:, va:] = t1
    s2 = np.zeros((no, no, va + vb, va + vb))
    aa, ab, bb = t2
    s2[:na, :na, :va, :va], s2[na:, na:, va:, va:] = aa, bb
    s2[:na, na:, :va, va:] = ab
    s2[na:, :na, va:, :va] = ab.transpose(1, 0, 3, 2)
    s2[:na, na:, va:, :va] = -ab.transpose(0, 1, 3, 2)
    s2[na:, :na, :va, va:] = -ab.transpose(1, 0, 2, 3)
    conn = np.einsum("jkae,eibc->ijkabc", s2, anti[v, o, v, v], optimize=True)
    conn = conn - np.einsum("imbc,majk->ijkabc", s2, anti[o, v, o, o], optimize=True)
    disc = np.einsum("ia,jkbc->ijkabc", s1, anti[o, o, v, v])
    disc = disc + np.einsum("ia,jkbc->ijkabc", f[o, v], s2)
    conn, disc = antisymmetrize(conn), antisymmetrize(disc)
    eo, ev = np.diag(f)[o], np.diag(f)[v]
    occ3 = eo[:, None, None] + eo[None, :, None] + eo[None, None, :]
    vir3 = ev[:, None, None] + ev[None, :, None] + ev[None, None, :]
    gap = occ3[:, :, :, None, None, None] - vir3[None, None, None]
    return np.sum(conn * (conn + disc) / gap) / 36, np.linalg.norm(s1)


def coupled_cluster(mol, orbitals, nocc):
    """Reference energy, CCSD energy, (T) correction and norm of T1."""
    mf = scf.UHF(mol)
    dens = np.array([c[:, :n] @ c[:, :n].T for c, n in zip(orbitals, nocc)])
    fock = np.asarray(mf.get_fock(dm=dens))
    semi, energies, occupations = [], [], []
    for c, f, n in zip(orbitals, fock, nocc):
        eo, xo = np.linalg.eigh(c[:, :n].T @ f @ c[:, :n])
        ev, xv = np.linalg.eigh(c[:, n:].T @ f @ c[:, n:])
        semi.append(np.hstack([c[:, :n] @ xo, c[:, n:] @ xv]))
        energies.append(np.concatenate([eo, ev]))
        occupations.append((np.arange(c.shape[1]) < n).astype(float))
    mf.mo_coeff, mf.mo_energy = np.array(semi), np.array(energies)
    mf.mo_occ, mf.converged = np.array(occupations), True
    mf.e_tot = mf.energy_tot(dm=dens)
    solver = cc.UCCSD(mf)
    solver.verbose, solver.max_cycle = 0, 300
    solver.conv_tol, solver.conv_tol_normt = 1e-10, 1e-7
    solver.kernel()
    assert solver.converged
    triples, t1_norm = triples_spin_orbital(mol, semi, nocc, fock,
                                            solver.t1, solver.t2)
    return mf.e_tot, mf.e_tot + solver.e_corr, triples, t1_norm


# ---------- tests on four hydrogen atoms ------------------------------------
h4 = gto.M(atom="H 0 0 0; H 0 0 0.9; H 0.5 0 2.1; H 0.2 0 3.1",
           basis="sto-3g", verbose=0)
rhf = scf.RHF(h4)
rhf.conv_tol = 1e-13
rhf.conv_tol_grad = 1e-8
rhf.kernel()
h_mo = rhf.mo_coeff.T @ rhf.get_hcore() @ rhf.mo_coeff
g_mo = ao2mo.restore(1, ao2mo.kernel(h4, rhf.mo_coeff), NORB)
H = hamiltonian(h_mo, g_mo)
nuc = h4.energy_nuc()
assert abs(PHI @ H @ PHI + nuc - rhf.e_tot) < 1e-8
e_hf_ref, amp_hf = ccsd(H)

rng = np.random.default_rng(5)
kappa = np.zeros((2, NORB, NORB))
kappa[:, V, O] = 0.2 * rng.standard_normal((2, NORB - NOCC, NOCC))
kappa -= kappa.transpose(0, 2, 1)
u = np.array([expm(k) for k in kappa])
U = expm(one_body(kappa))

# Thouless: the rotated determinant is exp(single excitations) on the old one
z = np.zeros_like(u)
lower_part, raise_part = np.zeros_like(u), np.zeros_like(u)
for s in range(2):
    z[s, V, O] = u[s, V, O] @ np.linalg.inv(u[s, O, O])
    lower_part[s, O, V] = u[s, O, V] @ np.linalg.inv(u[s, V, V])
    raise_part[s, V, O] = np.linalg.inv(u[s, V, V]) @ u[s, V, O]
overlap = np.linalg.det(u[0, O, O]) * np.linalg.det(u[1, O, O])
assert np.allclose(U @ PHI, overlap * exp_apply(one_body(z), PHI), atol=1e-11)

# only the de-exciting factor of the rotation reaches the CCSD energy
H_rot, fock_rot = rotated_problem(h_mo, g_mo, kappa)
e_rot, amp_rot = ccsd(H_rot)
L, K = one_body(lower_part), one_body(raise_part)
e_lower = ccsd(expm(-L) @ H @ expm(L))[0]
e_raise = ccsd(expm(-K) @ H @ expm(K))[0]
assert abs(e_rot - e_lower) < 1e-9
assert abs(e_raise - e_hf_ref) < 1e-9
assert abs(e_rot - e_hf_ref) > 1e-7

# the independent molecular route agrees for the same rotated reference
t_rot = triples_determinant(H_rot, fock_rot, amp_rot)
mol_route = coupled_cluster(h4, [rhf.mo_coeff @ x for x in u], (NOCC, NOCC))
assert abs(mol_route[1] - nuc - e_rot) < 1e-7
assert abs(mol_route[2] - t_rot) < 1e-7

# analytic slope of CCSD from its Lagrangian against finite differences
T, hbar_phi, response = ccsd_pieces(H, amp_hf)
lam_amp = np.linalg.solve((MANIFOLD.T @ response).T, -(PHI @ response))
bra = MANIFOLD @ lam_amp
T2 = np.einsum("m,mxy->xy", amp_hf[NSINGLE:], EXC[NSINGLE:])
Hbar = expm(-T) @ H @ expm(T)
P3 = np.diag((RANK == 3).astype(float))
analytic = []
for a, i in DIRECTIONS:
    m = np.zeros((2, NORB, NORB))
    m[:, i, a] = -1.0
    low = one_body(m)
    nested = low @ T2 @ T2 - 2 * T2 @ low @ T2 + T2 @ T2 @ low
    analytic.append(-bra @ low @ P3 @ hbar_phi + 0.5 * bra @ Hbar @ P3 @ nested @ PHI)
analytic = np.array(analytic)
numeric, numeric_t = slopes(h_mo, g_mo)
assert np.max(abs(analytic - numeric)) < 1e-6
assert np.linalg.norm(analytic) > 1e-5

# powers of the fluctuation strength, Fock operator held fixed
fock_mo = np.diag(rhf.mo_energy)
strengths, table = (0.08, 0.04), []
for lam in strengths:
    h_lam, g_lam = (1 - lam) * fock_mo + lam * h_mo, lam * g_mo
    s_cc, s_t = slopes(h_lam, g_lam)
    ham0, fock0 = rotated_problem(h_lam, g_lam, np.zeros_like(kappa))
    t0 = triples_determinant(ham0, fock0, ccsd(ham0)[1])
    table.append([np.linalg.norm(s_cc), np.linalg.norm(s_t),
                  np.linalg.norm(s_cc + s_t), abs(t0)])
powers = np.log(np.array(table[0]) / np.array(table[1])) / np.log(2)
assert abs(powers[0] - 3) < 0.3 and abs(powers[1] - 3) < 0.3
assert powers[2] > 3.6 and abs(powers[3] - 4) < 0.3

print("H4, STO-3G: algebra tests")
print(f"overlap of rotated and HF determinants: {overlap:.4f}")
print(f"reference energy rise: {(PHI @ (H_rot - H) @ PHI) * EV:.4f} eV")
print(f"CCSD change, full rotation: {(e_rot - e_hf_ref) * EV:.6f} eV")
print(f"CCSD change, L factor only: {(e_lower - e_hf_ref) * EV:.6f} eV")
print(f"CCSD change, K factor only: {abs(e_raise - e_hf_ref) * EV:.1e} eV (abs)")
t_hf = triples_determinant(H, np.array([fock_mo, fock_mo]), amp_hf)
print(f"(T) on HF: {t_hf * EV:.6f} eV")
print(f"(T) on rotated reference: {t_rot * EV:.6f} eV")
print(f"CCSD slope norm, formula: {np.linalg.norm(analytic) * EV:.6f} eV/rad")
print(f"CCSD slope norm, differences: {np.linalg.norm(numeric) * EV:.6f} eV/rad")
print(f"(T) slope norm: {np.linalg.norm(numeric_t) * EV:.6f} eV/rad")
print(f"CCSD(T) slope norm: {np.linalg.norm(numeric + numeric_t) * EV:.6f} eV/rad")
print(f"fluctuation strengths compared: {strengths[0]}, {strengths[1]}")
for label, p in zip(("CCSD slope", "(T) slope", "CCSD(T) slope", "(T) itself"), powers):
    print(f"power of strength, {label}: {p:.3f}")


# ---------- worked example: triplet NH --------------------------------------
def occupied_first(mf):
    occ, c = np.asarray(mf.mo_occ), np.asarray(mf.mo_coeff)
    pairs = [(c, occ > 0), (c, occ > 1)] if occ.ndim == 1 else \
            [(c[0], occ[0] > 0), (c[1], occ[1] > 0)]
    return [np.hstack([x[:, m], x[:, ~m]]) for x, m in pairs]


def converge(mf, dm=None):
    mf.conv_tol, mf.max_cycle = 1e-10, 150
    mf.kernel(dm)
    if not mf.converged:
        second = mf.newton()
        second.kernel(mf.mo_coeff, mf.mo_occ)
        mf = second
    assert mf.converged
    return mf


total_spread = []
for length in (1.04, 2.00):
    mol = gto.M(atom=f"N 0 0 0; H 0 0 {length}", basis="6-31g", spin=2, verbose=0)
    nocc = mol.nelec
    uhf = converge(scf.UHF(mol))
    stable = uhf.stability()[0]
    uhf = converge(uhf, uhf.make_rdm1(stable, uhf.mo_occ))
    rohf = converge(scf.ROHF(mol))
    uks = dft.UKS(mol)
    uks.xc = "pbe,pbe"
    uks = converge(uks, uhf.make_rdm1())
    c = rohf.mo_coeff
    norb = c.shape[1]
    solver = fci.direct_spin1.FCI()
    solver.verbose, solver.conv_tol, solver.max_cycle = 0, 1e-9, 200
    e_fci, vector = solver.kernel(c.T @ rohf.get_hcore() @ c, ao2mo.kernel(mol, c),
                                  norb, nocc, ecore=mol.energy_nuc())
    spin_fci = fci.spin_op.spin_square(vector, norb, nocc)[0]
    assert abs(spin_fci - 2) < 1e-3
    print(f"NH triplet, 6-31G, bond {length:.2f} angstrom")
    print(f"full CI energy: {e_fci * EV:.4f} eV")
    smat, first, rows = mol.intor("int1e_ovlp"), occupied_first(uhf), []
    for name, mf in (("UHF", uhf), ("ROHF", rohf), ("KS-PBE", uks)):
        orbs = occupied_first(mf)
        e_ref, e_cc, e_t, t1_norm = coupled_cluster(mol, orbs, nocc)
        s2 = scf.uhf.spin_square((orbs[0][:, :nocc[0]], orbs[1][:, :nocc[1]]), smat)[0]
        ovl = abs(np.prod([np.linalg.det(x[:, :n].T @ smat @ y[:, :n])
                           for x, y, n in zip(first, orbs, nocc)]))
        assert ovl > 0.1
        rows.append([e_ref - e_fci, e_cc - e_fci, e_t, e_cc + e_t - e_fci])
        r = np.array(rows[-1]) * EV
        print(f"{name}: <S^2> {s2:.4f}, T1 norm {t1_norm:.4f}, overlap with UHF {ovl:.4f}")
        print(f"  errors (eV): ref {r[0]:.4f}, CCSD {r[1]:.4f}, CCSD(T) {r[3]:.4f}")
        print(f"  (T) correction: {r[2]:.4f} eV")
    rows = np.array(rows) * EV
    spread = np.ptp(rows, axis=0)
    assert spread[1] < 0.25 * spread[0]
    total_spread.append(spread[3])
    print(f"spread (eV): ref {spread[0]:.4f}, CCSD {spread[1]:.4f}")
    print(f"spread (eV): (T) {spread[2]:.4f}, CCSD(T) {spread[3]:.4f}")
    print(f"half CCSD(T) spread: {spread[3] / 2:.4f} eV")
    print(f"largest CCSD(T) error: {np.max(abs(rows[:, 3])):.4f} eV")
assert total_spread[1] > total_spread[0]
print("checks complete")
```

Printed output:

```
H4, STO-3G: algebra tests
overlap of rotated and HF determinants: 0.9062
reference energy rise: 3.2233 eV
CCSD change, full rotation: -0.000423 eV
CCSD change, L factor only: -0.000423 eV
CCSD change, K factor only: 2.4e-14 eV (abs)
(T) on HF: -0.002088 eV
(T) on rotated reference: -0.014007 eV
CCSD slope norm, formula: 0.015794 eV/rad
CCSD slope norm, differences: 0.015794 eV/rad
(T) slope norm: 0.015390 eV/rad
CCSD(T) slope norm: 0.015309 eV/rad
fluctuation strengths compared: 0.08, 0.04
power of strength, CCSD slope: 3.030
power of strength, (T) slope: 3.010
power of strength, CCSD(T) slope: 4.052
power of strength, (T) itself: 4.060
NH triplet, 6-31G, bond 1.04 angstrom
full CI energy: -1496.9833 eV
UHF: <S^2> 2.0134, T1 norm 0.0261, overlap with UHF 1.0000
  errors (eV): ref 1.9109, CCSD 0.0180, CCSD(T) 0.0059
  (T) correction: -0.0121 eV
ROHF: <S^2> 2.0000, T1 norm 0.0613, overlap with UHF 0.9966
  errors (eV): ref 2.0356, CCSD 0.0180, CCSD(T) 0.0059
  (T) correction: -0.0121 eV
KS-PBE: <S^2> 2.0034, T1 norm 0.0412, overlap with UHF 0.9982
  errors (eV): ref 2.0068, CCSD 0.0189, CCSD(T) 0.0062
  (T) correction: -0.0127 eV
spread (eV): ref 0.1247, CCSD 0.0009
spread (eV): (T) 0.0006, CCSD(T) 0.0003
half CCSD(T) spread: 0.0002 eV
largest CCSD(T) error: 0.0062 eV
NH triplet, 6-31G, bond 2.00 angstrom
full CI energy: -1494.7517 eV
UHF: <S^2> 2.8820, T1 norm 0.1868, overlap with UHF 1.0000
  errors (eV): ref 1.2978, CCSD 0.0710, CCSD(T) 0.0309
  (T) correction: -0.0401 eV
ROHF: <S^2> 2.0000, T1 norm 0.4004, overlap with UHF 0.6702
  errors (eV): ref 4.1166, CCSD 0.1145, CCSD(T) 0.0144
  (T) correction: -0.1001 eV
KS-PBE: <S^2> 2.4984, T1 norm 0.0481, overlap with UHF 0.9535
  errors (eV): ref 2.1664, CCSD 0.0809, CCSD(T) 0.0295
  (T) correction: -0.0514 eV
spread (eV): ref 2.8188, CCSD 0.0435
spread (eV): (T) 0.0600, CCSD(T) 0.0165
half CCSD(T) spread: 0.0083 eV
largest CCSD(T) error: 0.0309 eV
checks complete
```
